**CPA in the limit of large coordination: moments, 1/Z error, Falicov-Kimball and alloy analogy**

With hopping t = t\*/√Z (t\* = 1, Z the coordination, d the dimension, V the random site energy of variance σ², φₙ(w) = ⟨(w−V)⁻ⁿ⟩), the averaged local Green function equals CPA up to O(1/Z). The program asserts in rational arithmetic that closed-walk moments match CPA through M₇, differ by 2σ⁴/Z at M₈ and agree through M₁₀ at d = ∞, and, by numerical quadrature for m = 1 and 2, that Bessel-integral propagators scale as Z^(−m/2) at distance m. On the Bethe lattice it asserts Z(G−G_CPA) → (φ₂−φ₁²)(φ₃−φ₁φ₂)/(1−φ₂) against the cavity recursion, which is compared with population dynamics at Z = 4. Fock-space diagonalization shows the two-pole alloy form holding for an immobile f particle and failing when it hops, and the second-order rate goes as T²/2 for Hubbard but 1/4 for a frozen band. A star graph gives f-f correlations of order 1/Z, and two-sublattice iteration brackets the ordering temperature T_c. For the half-filled Z = ∞ Bethe lattice the output gives ρ(0) = 0.2105/t\* and T_c = 0.092 t\* at U = 1.5, and a gap of 0.611 t\* and T_c = 0.112 t\* at U = 3, with edges matched by a random matrix.

## Check in Python

```python
# Under test: with hopping t = t*/sqrt(Z) (t* = 1 is the energy unit) the disorder-averaged
# local Green function of H = -t sum c+c + sum V_i n_i equals CPA up to O(1/Z); the homogeneous
# Falicov-Kimball (FK) model and the Hubbard-III alloy analogy obey the same binary CPA equation,
# which is not exact for the Hubbard model. Z coordination, d dimension, c concentration of V=U,
# phi_n(w) = E (w-V)^-n, Delta hybridization, w1 = <n_f>, beta = 1/T.
import numpy as np, sympy as sp, mpmath as mp, itertools
from fractions import Fraction as Fr
from collections import Counter
from math import comb, factorial
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import jv, gammaln, expit
from scipy.constants import k as kB, e as qe
rng = np.random.default_rng(1)
cs = lambda x: f"{x.real:+.5f}{x.imag:+.5f}i"
phi = lambda n, w, Vs, ps: sum(p/(w - V)**n for V, p in zip(Vs, ps))

# ---- moments: closed-walk enumeration versus series solution of CPA
NM = 10
walks, visits = Counter(), {(0,)*5: 1}
def rec(pos, h, k):
    if not any(pos):
        walks[(h, k, tuple(sorted(visits.values())))] += 1
    for a, s in [(a, s) for a in range(k) for s in (1, -1)] + ([(k, 1)] if k < 5 else []):
        new = pos[:a] + (pos[a] + s,) + pos[a+1:]
        if sum(map(abs, new)) <= NM - h - 1:
            visits[new] = visits.get(new, 0) + 1
            rec(new, h + 1, max(k, a + 1))
            visits[new] -= 1
            if visits[new] == 0: del visits[new]
rec((0,)*5, 0, 0)
ONE = [Fr(1)] + [Fr(0)]*NM
mul = lambda a, b: [sum(a[i]*b[n-i] for i in range(n+1)) for n in range(NM+1)]
shift = lambda a, h: [Fr(0)]*h + a[:NM+1-h]
def inv(a):
    r = [1/a[0]]
    for n in range(1, NM+1):
        r.append(-sum(a[i]*r[n-i] for i in range(1, n+1))/a[0])
    return r
def power(a, K, times, one):
    r = one
    while K:
        if K & 1: r = times(r, a)
        a = times(a, a); K >>= 1
    return r
def exact_moments(d, Vs, ps):
    mu = [sum(p*V**j for V, p in zip(Vs, ps)) for j in range(NM+1)]
    tot = [Fr(0)]*(NM+1)
    for (h, k, mult), cnt in walks.items():
        if d is None: wt = Fr(int(2*k == h))
        else:
            wt = Fr(1, (2*d)**(h//2))
            for j in range(k): wt *= 2*(d - j)
        if wt == 0: continue
        s = ONE
        for m in mult: s = mul(s, [comb(m+j-1, j)*mu[j] for j in range(NM+1)])
        tot = [x + cnt*wt*y for x, y in zip(tot, shift(s, h))]
    return tot
def bare_moments(d):
    if d is None:
        return [Fr(0) if n % 2 else Fr(factorial(n), 2**(n//2)*factorial(n//2)) for n in range(NM+1)]
    i0 = [Fr(0) if n % 2 else Fr(1, (2*d)**(n//2)*factorial(n//2)**2) for n in range(NM+1)]
    return [factorial(n)*x for n, x in enumerate(power(i0, d, mul, ONE))]
def cpa_moments(d, Vs, ps):
    m0, xS = bare_moments(d), [Fr(0)]*(NM+1)      # xS = Sigma/z as a series in x = 1/z
    for _ in range(5):
        r = inv([o - s for o, s in zip(ONE, xS)])
        g, cur = [Fr(0)]*(NM+1), r
        for n in range(NM+1):
            g = [a + m0[n]*b for a, b in zip(g, shift(cur, n))]; cur = mul(cur, r)
        a = [u + s for u, s in zip(inv(g), xS)]
        gi = [Fr(0)]*(NM+1)
        for V, p in zip(Vs, ps):
            b = list(a); b[1] -= V
            gi = [u + p*v for u, v in zip(gi, inv(b))]
        xS = [u - v for u, v in zip(a, inv(gi))]
    assert g == gi
    return g
Vs, ps = [Fr(0), Fr(2)], [Fr(3, 4), Fr(1, 4)]
var = sum(p*V*V for V, p in zip(Vs, ps)) - sum(p*V for V, p in zip(Vs, ps))**2
occ = np.array(list(itertools.product([0, 1], repeat=11)))
ring = -(np.roll(np.eye(11), 1, 0) + np.roll(np.eye(11), -1, 0))/np.sqrt(2)
ev = np.linalg.eigvalsh(ring + 2.0*occ[:, :, None]*np.eye(11))
pw = 0.25**occ.sum(1)*0.75**(11 - occ.sum(1))
assert np.allclose([pw @ (ev**n).mean(1) for n in range(NM+1)],
                   [float(x) for x in exact_moments(1, Vs, ps)], rtol=1e-10)
print(f"moments (unit t*^n): U=2, c=1/4, sigma^2={var}, walk patterns={sum(walks.values())}")
z10 = {}
for d in (1, 2, 3, 10, 1000, 2000):
    assert exact_moments(d, [Fr(0)], [Fr(1)]) == bare_moments(d)
    ex, cp = exact_moments(d, Vs, ps), cpa_moments(d, Vs, ps)
    assert ex[:8] == cp[:8] and ex[8] - cp[8] == 2*var**2/(2*d)
    z10[d] = float(2*d*(ex[10] - cp[10]))
    if d != 2000:
        print(f"d={d}: bare M4={float(bare_moments(d)[4]):.4f} M8={float(ex[8]):.4f} "
              f"M8-CPA={ex[8]-cp[8]} Z*(M10-CPA)={z10[d]:.3f}")
assert abs(z10[1000]/z10[2000] - 1) < 0.01
ex = exact_moments(None, Vs, ps)
assert ex == cpa_moments(None, Vs, ps)
print(f"d=inf: exact = CPA, M4={ex[4]}, M8={float(ex[8]):.4f}, M10={float(ex[10]):.4f}")

# ---- decay of the bare propagator at z = i
def G_R(R, d):
    t = 1/np.sqrt(2*d)
    f = lambda s: np.exp(-s)*np.prod([jv(r, 2*t*s) for r in R])*jv(0, 2*t*s)**(d - len(R))
    return -1j*1j**sum(R)*quad(f, 0, 40, epsabs=1e-13, epsrel=1e-12, limit=400)[0]
kk = 2*np.pi*np.arange(40)/40
kx, ky, kz = np.meshgrid(kk, kk, kk, indexing="ij")
Gk = 1/(1j + 2/np.sqrt(6)*(np.cos(kx) + np.cos(ky) + np.cos(kz)))
for R, ph in (([1], kx), ([1, 1], kx + ky), ([2], 2*kx)):
    assert abs(G_R(R, 3) - (np.exp(1j*ph)*Gk).mean()) < 1e-8
mp.mp.dps = 60
zi = mp.mpc(0, 1)
der = [-1j*mp.sqrt(mp.pi/2)*mp.exp(-zi**2/2)*mp.erfc(-1j*zi/mp.sqrt(2))]
der.append(1 - zi*der[0])
for m in range(1, 200): der.append(-zi*der[m] - m*der[m-1])
pair = mp.fsum(der[m]**2/mp.factorial(m) for m in range(201))
assert abs(pair + der[1]) < 1e-8
print(f"z=i: G={cs(complex(der[0]))} G'={cs(complex(der[1]))} G''={cs(complex(der[2]))}")
print(f"shell sum of squares = {cs(complex(pair))} 1/t*^2")
for R, lim in (([1], der[1]), ([1, 1], der[2]), ([2], der[2]/2)):
    e1, e2 = [(2*d)**(sum(R)/2)*G_R(R, d) - complex(lim) for d in (128, 256)]
    assert abs(e2) < 0.01*abs(lim) and abs(2*e2 - e1) < 0.05*abs(e1) + 1e-7
for d in (3, 16, 256):
    g1 = G_R([1], d).real
    print(f"d={d}: G_e1={g1:.5f} sqrtZ*G={np.sqrt(2*d)*g1:.5f} Z*G^2={2*d*g1**2:.5f} Z*G^3={2*d*g1**3:.6f}")

# ---- Bethe lattice: exact cavity recursion versus CPA at the same Z
def bethe_exact(z, Vs, ps, Z, P=20):
    n = np.arange(P+1); fact = np.exp(gammaln(n+1)); one = (n == 0).astype(complex)
    times = lambda a, b: np.convolve(a, b)[:P+1]
    dmom = lambda cm, K: power(cm/float(Z)**n/fact, K, times, one)*fact
    gbar, cm = 1/(z + 1j), one
    for _ in range(100):
        w, dm = z - (Z-1)/Z*gbar, dmom(cm, Z-1)
        ser = [(1/(w - V))**(n+1) for V in Vs]
        gbar = sum(p*(s @ dm) for p, s in zip(ps, ser))
        cm = np.zeros(P+1, complex)
        for p, s in zip(ps, ser):
            cur = one
            for j in n:
                cm[j] += p*(cur @ dm); cur = times(cur, s - gbar*one)
    dm = dmom(cm, Z)
    return sum(p*((1/(z - gbar - V))**(n+1) @ dm) for V, p in zip(Vs, ps))
def bethe_cpa(z, Vs, ps, Z):
    c0 = -0.5j
    for _ in range(800):
        G = phi(1, z - c0, Vs, ps); c0 = 0.5*c0 + 0.5/(1/G + c0/Z)
    return G
for z, Vb, pb in ((0.3+0.6j, [0, 2], [0.7, 0.3]), (0.5j, [-1, 1], [0.5, 0.5])):
    w = z - bethe_cpa(z, Vb, pb, np.inf)
    p1, p2, p3 = [phi(n, w, Vb, pb) for n in (1, 2, 3)]
    pred = (p2 - p1**2)*(p3 - p1*p2)/(1 - p2)
    f = {Z: Z*(bethe_exact(z, Vb, pb, Z) - bethe_cpa(z, Vb, pb, Z)) for Z in (16, 128, 256)}
    assert abs(2*f[256] - f[128] - pred) < 3e-4
    print(f"Bethe V={Vb} p={pb} z={cs(z)}: phi1={cs(p1)} phi2={cs(p2)} phi3={cs(p3)}")
    print(f"  Z*(G-Gcpa): Z=16 {cs(f[16])}, Z=256 {cs(f[256])}, formula {cs(pred)}")
N = 200000; Vp = np.where(np.arange(N) % 2, 1.0, -1.0); g = np.full(N, -0.5j); acc = []
for sweep in range(35):
    g = 1/(z - Vp - g[rng.integers(N, size=(3, N))].sum(0)/4)
    if sweep >= 15: acc.append(phi(1, z - g[rng.integers(N, size=(4, N))].sum(0)/4, Vb, pb).mean())
Gp, Ge, Gc = np.mean(acc), bethe_exact(z, Vb, pb, 4), bethe_cpa(z, Vb, pb, 4)
assert abs(Gp - Ge) < 5e-4 and abs(Gp - Gc) > 5e-3
print(f"  Z=4: population {cs(Gp)}, recursion {cs(Ge)}, CPA {cs(Gc)} 1/t*")

# ---- algebra: two-pole form, Hubbard-III alloy self-energy and Soven condition
a, n_, U_ = sp.symbols("a n U")
Gs = (1 - n_)/a + n_/(a - U_); Ss = sp.cancel(a - 1/Gs)
assert sp.cancel(Ss - n_*U_ - n_*(1 - n_)*U_**2/(a - (1 - n_)*U_)) == 0
assert sp.cancel(sp.together(-(1-n_)*Ss/(1 + Ss*Gs) + n_*(U_-Ss)/(1 - (U_-Ss)*Gs))) == 0

# ---- Fock-space diagonalization: c with two bath levels, f with bath coupling scaled by lam
ops = []
for j in range(6):
    o = np.eye(1)
    for l in range(6):
        o = np.kron(o, np.diag([1., -1.]) if l < j else np.array([[0., 1.], [0., 0.]]) if l == j else np.eye(2))
    ops.append(o)
def impurity(z, U, ec, ef, lam, eb, vb, beta):
    c, f = ops[0], ops[3]; nc, nf = c.T @ c, f.T @ f
    H = ec*nc + ef*nf + U*nc @ nf
    for j in range(2):
        for imp, b, s in ((c, ops[1+j], 1.0), (f, ops[4+j], lam)):
            H = H + eb[j]*b.T @ b + s*vb[j]*(imp.T @ b + b.T @ imp)
    E, X = np.linalg.eigh(H); p = np.exp(-beta*(E - E[0])); p /= p.sum()
    ker = (p[:, None] + p[None, :])/(z + E[:, None] - E[None, :]); cm = X.T @ c @ X
    return (ker*cm*cm).sum(), (ker*(X.T @ nf @ c @ X)*cm).sum(), p @ np.diag(X.T @ nf @ X)
U, mu, Ef, eb, vb, beta, z = 2.0, 0.7, -0.9, [-0.8, 0.5], [0.6, 0.5], 4.0, 0.3+0.4j
hyb = lambda x: sum(v*v/(x - e) for e, v in zip(eb, vb))
iw = 1j*np.pi*(2*np.arange(400000) + 1)/beta
w1 = expit(-beta*(Ef + U/2) + 2*np.log(abs(1 - U/(iw + mu - hyb(iw)))).sum())
alloy = lambda n: (1 - n)/(z + mu - hyb(z)) + n/(z + mu - hyb(z) - U)
G, F, nf = impurity(z, U, -mu, Ef, 0.0, eb, vb, beta)
assert abs(nf - w1) < 1e-5 and abs(G - alloy(nf)) < 1e-11 and abs(F - nf/(z + mu - hyb(z) - U)) < 1e-11
print(f"impurity: U={U} mu={mu} Ef={Ef} bath e={eb} v={vb} beta={beta} z={cs(z)}")
print(f"  FK: w1 ED={nf:.5f} product={w1:.5f}; G ED={cs(G)} alloy={cs(alloy(nf))}")
G, F, nf = impurity(z, U, -mu, -mu, 1.0, eb, vb, beta)
assert abs(G - alloy(nf)) > 1e-3
print(f"  Hubbard (Ef=-mu, f hops): n={nf:.5f}; G ED={cs(G)} alloy={cs(alloy(nf))}")
fermi = lambda x, T: expit(-x/T)
space = lambda a, b, c, T: fermi(c, T)*fermi(-a, T)*fermi(-b, T) + fermi(-c, T)*fermi(a, T)*fermi(b, T)
eb, vb, Us = [-0.7, 0.7], [0.5, 0.5], 0.02
lv, X = np.linalg.eigh(np.array([[0, .5, .5], [.5, -.7, 0], [.5, 0, .7]])); wt = X[0]**2
S2 = Us**2*sum(wt[i]*wt[j]*wt[l]*space(lv[i], lv[j], lv[l], 1/beta)/(z - lv[i] - lv[j] + lv[l])
               for i, j, l in itertools.product(range(3), repeat=3))
assert abs((z - hyb(z) - 1/impurity(z, Us, -Us/2, -Us/2, 1.0, eb, vb, beta)[0])/S2 - 1) < 3e-3
th = np.pi*np.arange(1, 1201)/1201; xs, ws = 2*np.cos(th), 2/1201*np.sin(th)**2
def rate(T, lam):   # second-order -Im Sigma(0)/U^2, opposite-spin semicircle narrowed by lam
    b, c = lam*xs[:, None], lam*xs[None, :]; a = c - b
    return np.pi*(ws @ (np.sqrt(np.clip(4 - a*a, 0, None))/(2*np.pi)*space(a, b, c, T)) @ ws)
r1, r2, r0 = rate(0.05, 1), rate(0.025, 1), rate(0.05, 0.002)
Gsm = bethe_cpa(1e-9j, [-0.025, 0.025], [0.5, 0.5], np.inf)
rc = -(-Gsm - 1/Gsm).imag/0.05**2
assert abs(r1/(0.05**2/2) - 1) < 0.03 and abs(r1/r2 - 4) < 0.08 and abs(r0/rc - 1) < 0.01
print(f"-ImSigma(0)/U^2 (1/t*): Hubbard T=0.05 {r1:.6f}, T=0.025 {r2:.6f}")
print(f"  opposite band scaled by 0.002, T=0.05: {r0:.4f}; CPA at U=0.05: {rc:.4f}")

# ---- annealed f-f correlation on a star graph (centre plus Z leaves), half filling
def star_cov(Z, U, beta):
    m = np.arange(Z+1); lw = []
    soft = lambda e: np.logaddexp(0, -beta*e)
    for n0 in (0, 1):
        h = np.zeros((Z+1, 3, 3)); h[:, 0, 0] = U*(n0 - .5); h[:, 1, 1] = U/2; h[:, 2, 2] = -U/2
        h[:, 0, 1] = h[:, 1, 0] = -np.sqrt(m/Z); h[:, 0, 2] = h[:, 2, 0] = -np.sqrt((Z - m)/Z)
        lw.append(-gammaln(m+1) - gammaln(Z-m+1) + beta*U/2*(n0 + m) + soft(np.linalg.eigvalsh(h)).sum(1)
                  + (m - 1)*soft(U/2) + (Z - m - 1)*soft(-U/2))
    W = np.exp(np.array(lw) - np.max(lw)); W /= W.sum()
    return W[1] @ m - W[1].sum()*(W.sum(0) @ m)          # Z times covariance
iw = iw[:5000]; D0 = phi(1, iw, [-1, 1], [.5, .5])
ZK = -2*((1/(iw - 1) - 1/(iw + 1))*(1/(iw - 1 - D0) - 1/(iw + 1 - D0))).real.sum()
c1, c2 = star_cov(200, 2.0, 4.0), star_cov(400, 2.0, 4.0)
assert abs((2*c2 - c1)/(ZK/16) - 1) < 1e-3
print(f"star U=2 beta=4: Z*cov Z=200 {c1:.5f}, Z=400 {c2:.5f}; Z*K={ZK:.5f}, Z*K/16={ZK/16:.5f}")

# ---- worked example: half-filled FK / binary alloy, Z = infinity Bethe lattice
def stoner(T, U):
    om = np.pi*T*(2*np.arange(600) + 1); y = om + 0.5
    for _ in range(200): y = 0.5*y + 0.5*(om + y/(y*y + U*U/4))
    D, p2 = 1/(1j*y - U/2) - 1/(1j*y + U/2), phi(2, 1j*y, [-U/2, U/2], [.5, .5])
    return 0.5*(D*D/(1 + p2)).real.sum() - 1
def order(T, U):
    x = 1j*np.pi*T*(2*np.arange(300) + 1); G = phi(1, x + 0.5j, [-U/2, U/2], [.48, .52]); w = 0.5
    for _ in range(2000):
        old = w; w = expit(2*np.log(abs((x - U/2 - G)/(x + U/2 - G))).sum())
        G = phi(1, x - G, [-U/2, U/2], [1 - w, w])
    return abs(w - old)
cubic = lambda z, U: np.roots([1, -2*z, z*z - U*U/4 + 1, -z])
assert abs(cubic(0, 1.99).imag).max() > 1e-3 and abs(cubic(0, 2.01).imag).max() < 1e-9
N = 1500; A = rng.standard_normal((N, N)); A = (A + A.T)/np.sqrt(2*N)
for U in (1.5, 3.0):
    E = np.linalg.eigvalsh(A + np.diag(np.where(np.arange(N) % 2, U/2, -U/2)))
    for z in (0.2j, 0.8+0.2j, 2+0.2j):
        Gc = bethe_cpa(z, [-U/2, U/2], [.5, .5], np.inf)
        assert abs((1/(z - E)).mean() - Gc) < 0.01 and abs(cubic(z, U) - Gc).min() < 1e-8
    print(f"U={U} t*: G(2+0.2i) matrix N={N} {cs((1/(z - E)).mean())}, CPA {cs(Gc)} 1/t*")
    edge = lambda s: (lambda w: abs(w + w/(w*w - U*U/4)))(np.sqrt((U*U/2 + 1 + s*np.sqrt(1 + 2*U*U))/2))
    top = edge(1)
    assert abs(E[-1] - top) < 0.05
    assert abs(cubic(top + 1e-3, U).imag).max() < 1e-9 < abs(cubic(top - 1e-3, U).imag).max()
    print(f"  outer edge = {top:.4f} t* (matrix {E[-1]:.4f})")
    if U < 2:
        G0 = bethe_cpa(1e-9j, [-U/2, U/2], [.5, .5], np.inf); y = np.sqrt(1 - U*U/4)
        assert abs(-G0.imag - y) < 1e-6 and abs((-G0 - 1/G0).imag + U*U/(4*y)) < 1e-6
        print(f"  rho(0) = {y/np.pi:.4f} 1/t* (U=0: {1/np.pi:.4f}), ImSigma(0) = {-U*U/(4*y):.4f} t*")
    else:
        lo = edge(-1)
        assert abs(abs(E).min() - lo) < 0.05
        assert abs(cubic(lo - 1e-3, U).imag).max() < 1e-9 < abs(cubic(lo + 1e-3, U).imag).max()
        print(f"  inner edge = {lo:.4f} t* (matrix {abs(E).min():.4f}), gap = {2*lo:.4f} t* (eV if t*=1 eV)")
    Tc = brentq(stoner, 0.02, 0.3, args=(U,), xtol=1e-8)
    below, above = order(0.95*Tc, U), order(1.05*Tc, U)
    assert below > 0.05 and above < 1e-6
    print(f"  Tc = {Tc:.4f} t* = {Tc*qe/kB:.0f} K at t*=1 eV; wA-wB: {below:.3f} at 0.95Tc, {above:.0e} at 1.05Tc")
print("all assertions hold")
```

It prints:

```
moments (unit t*^n): U=2, c=1/4, sigma^2=3/4, walk patterns=40314
d=1: bare M4=1.5000 M8=484.3750 M8-CPA=9/16 Z*(M10-CPA)=64.688
d=2: bare M4=2.2500 M8=607.7031 M8-CPA=9/32 Z*(M10-CPA)=68.906
d=3: bare M4=2.5000 M8=673.7083 M8-CPA=3/16 Z*(M10-CPA)=70.312
d=10: bare M4=2.8500 M8=799.1556 M8-CPA=9/160 Z*(M10-CPA)=72.281
d=1000: bare M4=2.9985 M8=866.3984 M8-CPA=9/16000 Z*(M10-CPA)=73.117
d=inf: exact = CPA, M4=23/2, M8=867.1250, M10=9571.0000
z=i: G=+0.00000-0.65568i G'=+0.34432+0.00000i G''=+0.00000+0.31136i
shell sum of squares = -0.34432+0.00000i 1/t*^2
d=3: G_e1=0.14612 sqrtZ*G=0.35791 Z*G^2=0.12810 Z*G^3=0.018718
d=16: G_e1=0.06126 sqrtZ*G=0.34653 Z*G^2=0.12008 Z*G^3=0.007356
d=256: G_e1=0.01522 sqrtZ*G=0.34446 Z*G^2=0.11865 Z*G^3=0.001806
Bethe V=[0, 2] p=[0.7, 0.3] z=+0.30000+0.60000i: phi1=+0.01162-0.62455i phi2=-0.37394-0.13327i phi3=-0.21556+0.23946i
  Z*(G-Gcpa): Z=16 -0.00035+0.01195i, Z=256 +0.00020+0.01118i, formula +0.00024+0.01113i
Bethe V=[-1, 1] p=[0.5, 0.5] z=+0.00000+0.50000i: phi1=+0.00000-0.50000i phi2=+0.00000+0.00000i phi3=+0.00000-0.25000i
  Z*(G-Gcpa): Z=16 +0.00000-0.06204i, Z=256 +0.00000-0.06247i, formula +0.00000-0.06250i
  Z=4: population -0.00000-0.51521i, recursion +0.00000-0.51520i, CPA +0.00000-0.49970i 1/t*
impurity: U=2.0 mu=0.7 Ef=-0.9 bath e=[-0.8, 0.5] v=[0.6, 0.5] beta=4.0 z=+0.30000+0.40000i
  FK: w1 ED=0.64213 product=0.64213; G ED=-0.14141-0.49485i alloy=-0.14141-0.49485i
  Hubbard (Ef=-mu, f hops): n=0.44370; G ED=+0.13198-0.74975i alloy=+0.05586-0.50256i
-ImSigma(0)/U^2 (1/t*): Hubbard T=0.05 0.001244, T=0.025 0.000312
  opposite band scaled by 0.002, T=0.05: 0.2498; CPA at U=0.05: 0.2501
star U=2 beta=4: Z*cov Z=200 -0.12978, Z=400 -0.12982; Z*K=-2.07783, Z*K/16=-0.12986
U=1.5 t*: G(2+0.2i) matrix N=1500 +0.59735-0.44855i, CPA +0.59882-0.44811i 1/t*
  outer edge = 2.3889 t* (matrix 2.3841)
  rho(0) = 0.2105 1/t* (U=0: 0.3183), ImSigma(0) = -0.8504 t*
  Tc = 0.0920 t* = 1068 K at t*=1 eV; wA-wB: 0.546 at 0.95Tc, 1e-15 at 1.05Tc
U=3.0 t*: G(2+0.2i) matrix N=1500 +0.29329-0.61475i, CPA +0.29310-0.61410i 1/t*
  outer edge = 3.0489 t* (matrix 3.0474)
  inner edge = 0.3056 t* (matrix 0.3048), gap = 0.6112 t* (eV if t*=1 eV)
  Tc = 0.1117 t* = 1297 K at t*=1 eV; wA-wB: 0.425 at 0.95Tc, 3e-15 at 1.05Tc
all assertions hold
```
